\section*{Capacitance-voltage profiling of a self-consistent HEMT channel: charge and shape}

\section{The measurement and the direct scheme}

A Schottky gate on an AlGaN/GaN heterostructure is swept from zero bias to pinch-off while its small-signal capacitance is recorded. The channel electrons leave, and the record is converted into a density against depth. The curve has a sharp peak near the heterointerface, and its area agrees with the sheet density. It is tempting to take the curve for the electron distribution. But the electrons occupy quantum states a few nanometres wide, which change shape as the gate removes charge. What does the curve then represent, and how should it be computed?

Let $z=0$ be the gate metal and $z=L$ the lower edge of the buffer. $C=d\sigma_g/dV$ is the differential capacitance per area, with $\sigma_g$ the gate charge per area and $V$ the gate bias relative to the channel contact. Profiling defines
\begin{equation}
z_{CV}=\frac{\varepsilon}{C},\qquad
N_{CV}=\frac{C^3}{q\varepsilon\,dC/dV},
\label{def}
\end{equation}
with $q>0$ the elementary charge. These are the formulas for a depletion edge that uncovers a fixed doping profile.

The direct scheme alternates the Schr\"odinger and Poisson equations until they agree, differentiates the gate charge, applies \eqref{def}, integrates by the trapezoidal rule, and reads $N_{CV}$ as the electron density $n(z)$. The alternation fails to converge once the channel is filled, the integration overcounts, and the reading is wrong. Each fault points to its cure.

\section{A self-consistent channel that converges}

The model is a mean-field one, with one effective mass $m$ and one permittivity $\varepsilon$. The channel Fermi level is zero at every bias. The conduction band is $E_C=-q\phi$ in GaN and $-q\phi+\Delta E_C$ in the barrier, where $\phi$ is the electrostatic potential. At the metal $E_C(0)=\Phi_B-qV$, so $\phi(0)=V-(\Phi_B-\Delta E_C)/q$. The equations are
\begin{align}
-\frac{\hbar^2}{2m}\psi_i''+E_C\psi_i&=E_i\psi_i,\\
n(z)&=DkT\sum_i\ln\!\left(1+e^{-E_i/kT}\right)|\psi_i|^2,\\
-\varepsilon\phi''+qn&=\rho_f ,\qquad \phi'(L)=0,
\label{poisson}
\end{align}
with $D=m/(\pi\hbar^2)$ the density of states of a spin-degenerate subband and $\psi_i=0$ at both ends. The fixed charge $\rho_f$ holds the interface polarization charge and the ionized buffer acceptors, both frozen during the sweep.

To see why alternation fails, raise the channel potential by $\delta\phi$. A filled, degenerate subband gains $\delta n_s=Dq\,\delta\phi$ electrons per area. Poisson's equation, given this charge at distance $d$ from the gate, returns the potential change $-qd\,\delta n_s/\varepsilon$. One cycle therefore multiplies an error by about
\begin{equation}
-\frac{q^2Dd}{\varepsilon}=-\frac{4d}{a^*},\qquad a^*=\frac{4\pi\varepsilon\hbar^2}{mq^2}.
\end{equation}
For $m=0.2\,m_0$ and relative permittivity 9.5, $a^*\approx2.5$ nm. With $d\approx20$ nm this estimate gives about $-30$: the error changes sign and grows, until the iteration jumps between an empty and an overfilled channel. In the example below the factor is nearer $-38$ at zero bias, because the electrons lie deeper than 20 nm and higher subbands are partly filled. In a dilute channel $\delta n_s=n_sq\,\delta\phi/kT$, the factor is $-q^2n_sd/(\varepsilon kT)$, and plain alternation is stable below about $6\times10^{10}$ cm$^{-2}$. Heavy damping would stop this, at the price of many cycles.

The cure is to let the density respond while Poisson's equation is being solved. Given the states of a potential $\phi_k$, a small, slowly varying change of potential lowers the levels by about $q(\phi-\phi_k)$. This suggests the predictor
\begin{equation}
n_k[\phi]=DkT\sum_i\ln\!\left(1+e^{[-E_i+q(\phi-\phi_k)]/kT}\right)|\psi_i|^2 .
\end{equation}
It replaces $n$ in \eqref{poisson}, which Newton's method then solves for $\phi$. Since $\partial n_k/\partial\phi\ge0$, the linearized operator $-\varepsilon\,d^2/dz^2+q\,\partial n_k/\partial\phi$ is positive definite. The states are then recomputed. At convergence $\phi=\phi_k$ and the predictor equals the quantum density, so its approximation affects the path and not the answer.

The starting point is the empty channel. Without electrons, \eqref{poisson} is linear, and because no field crosses the lower edge, a change of $V$ shifts the whole potential rigidly. The levels are $E_i=E_i^0-qV$, with $E_i^0$ those of the empty structure at $V=0$. In the dilute limit $\ln(1+x)\approx x$, so a chosen small sheet density $n_0$ is reached at
\begin{equation}
qV_{\rm low}=kT\left[\ln\frac{n_0}{DkT}-\ln\sum_i e^{-E_i^0/kT}\right].
\end{equation}
The sweep runs upward from there, each solution serving as the guess for the next.

\section{What the area means}

The gate charge is $\sigma_g=-\varepsilon\phi'(0)$. Take the difference of \eqref{poisson} between two neighbouring biases. The fixed charge drops out, leaving $\varepsilon\,\delta\phi''=q\,\delta n$. Integration from $z$ to $L$, with $\delta\phi'(L)=0$, gives
\begin{equation}
\varepsilon\,\delta\phi'(z)=-q\int_z^L\delta n\,dz' .
\label{field}
\end{equation}
At $z=0$ this reads $\delta\sigma_g=q\,\delta n_s$, hence $C=q\,dn_s/dV$. From \eqref{def}, $dz_{CV}=-(\varepsilon/C^2)\,dC$, and so
\begin{equation}
N_{CV}\,|dz_{CV}|=\frac{C^3}{q\varepsilon\,dC/dV}\,\frac{\varepsilon}{C^2}\frac{dC}{dV}\,dV=\frac{C\,dV}{q}=dn_s .
\label{element}
\end{equation}
Between biases $V_1<V_2$,
\begin{equation}
\int N_{CV}\,dz_{CV}=n_s(V_2)-n_s(V_1).
\label{sum}
\end{equation}

Nothing about the electron distribution entered, so agreement of the area cannot support reading the curve as $n(z)$. The permittivity used in \eqref{def} cancels as well: a wrong value rescales the depth axis and leaves the area unchanged. If $C$ is not monotonic in $V$, $N_{CV}$ is not a single-valued function of depth, and \eqref{sum} must be read as an integral along the bias path.

Equation \eqref{sum} also decides how to compute $C$. If $C$ were built from differences of $n_s$ between adjacent sweep points, its integral would telescope and reproduce $n_s$ whatever the solver did. Here $C$ comes from the field at the metal, at two biases closely spaced around each sweep point, while $n_s$ comes from the wavefunctions.

\section{What the depth means}

Integrate \eqref{field} once more, with $\delta\phi(0)=\delta V$ and $\delta\phi(L)=\delta\phi_L$:
\begin{equation}
\delta V-\delta\phi_L=-\int_0^L\delta\phi'\,dz
=\frac q\varepsilon\int_0^L\!dz\int_z^L\!\delta n(z')\,dz'
=\frac q\varepsilon\int_0^L z'\,\delta n(z')\,dz' .
\end{equation}
The last step exchanges the order of integration: each $z'$ is counted over $0<z<z'$. Division by $\delta\sigma_g=q\,\delta n_s$ and multiplication by $\varepsilon$ give
\begin{equation}
z_{CV}=\langle z\rangle_{\delta n}+\frac{\varepsilon\,\delta\phi_L}{q\,\delta n_s},\qquad
\langle z\rangle_{\delta n}=\frac{\int z\,\delta n\,dz}{\delta n_s}.
\label{depth}
\end{equation}
The first term is the centroid of the added charge. It differs from the mean depth $\bar z$ of all electrons, because $\int z\,n\,dz=n_s\bar z$ implies
\begin{equation}
\langle z\rangle_{\delta n}=\frac{d(n_s\bar z)}{dn_s}=\bar z+n_s\frac{d\bar z}{dn_s}.
\label{centroid}
\end{equation}
When filling pulls the electrons toward the interface, the added charge appears shallower than the electrons are. The second term of \eqref{depth} is no distance between charges. It arises because the channel contact fixes the Fermi level while the buffer potential floats.

The first moment shows that the two shapes must differ. By \eqref{element},
\begin{equation}
\int z_{CV}N_{CV}\,dz_{CV}=\int_{V_1}^{V_2}\frac{\varepsilon}{C}\,\frac{C\,dV}{q}=\frac{\varepsilon(V_2-V_1)}{q}.
\label{moment}
\end{equation}
Below pinch-off the area has saturated at $n_s(V_2)$, yet every further volt adds $\varepsilon/[q\,n_s(V_2)]$ to the apparent mean depth. That mean has no limit in this model, whereas the mean of $n(z)$ cannot exceed $L$.

\section{The dilute tail}

The growing moment must come from large apparent depths, where $C$ is small. Write $n=n_s\rho(z)$ with $\int\rho\,dz=1$, and let $p_i$ be the fraction of electrons in subband $i$. To first order in $n_s$ the electrons add to the empty structure the potential
\begin{equation}
\phi_1(z)=-\frac{qn_s}{\varepsilon}\int\rho(z')\min(z,z')\,dz' ,
\end{equation}
which vanishes at the gate, has zero slope at $L$, and satisfies $\varepsilon\phi_1''=qn$. The levels shift by $-q\langle\psi_i|\phi_1|\psi_i\rangle$. Averaging over the $p_i$ gives
\begin{equation}
\ln\sum_i e^{-E_i/kT}=\frac{qV}{kT}+\text{const}-\frac{q^2n_s}{\varepsilon kT}M,\qquad
M=\iint\rho(z)\rho(z')\min(z,z')\,dz\,dz' .
\end{equation}
Degeneracy enters at the same order. With $x_i=e^{-E_i/kT}$ and $\ln(1+x_i)\approx x_i-x_i^2/2$, where $x_i\approx p_in_s/(DkT)$ in the small term,
\begin{equation}
n_s=DkT\sum_i x_i-\frac{n_s^2}{2DkT}\sum_ip_i^2 .
\end{equation}
Move the last term to the left, take logarithms and keep first order: $\ln n_s+n_s\sum_i p_i^2/(2DkT)=\ln(DkT\sum_i x_i)$. Inserting the previous result,
\begin{equation}
qV=kT\ln n_s+n_s\left[\frac{q^2M}{\varepsilon}+\frac{\sum_ip_i^2}{2D}\right]+\text{const}.
\label{dilute}
\end{equation}
Differentiate with respect to $n_s$ and use $z_{CV}=\varepsilon/C=(\varepsilon/q)\,dV/dn_s$:
\begin{equation}
z_{CV}=z_g+\frac{\varepsilon kT}{q^2n_s},\qquad
z_g=M+\frac{\varepsilon\sum_ip_i^2}{2q^2D}.
\end{equation}
Solving for $n_s$ and using $N_{CV}=-dn_s/dz_{CV}$,
\begin{equation}
N_{CV}=\frac{\varepsilon kT}{q^2(z_{CV}-z_g)^2}.
\label{tail}
\end{equation}
The strength of this inverse-square tail depends on temperature and permittivity, and not on where the electrons are. In this limit the added electrons keep the shape $\rho$, so their centroid stays finite. The divergence of $z_{CV}$ comes from the buffer term in \eqref{depth}: with few electrons left to screen it, the buffer potential follows the gate. This needs the field-free lower edge. In a real diode, substrate and edge capacitance put a floor under $C$, which bounds $z_{CV}$ and ends the tail.

\section{Integrating the sampled curve}

In the tail the raw trapezoidal rule overcounts. Let $K=\varepsilon kT/q^2$, so that $z_{CV}-z_g=K/n_s$ and $N_{CV}=n_s^2/K$. For neighbouring samples with sheet densities $n_1<n_2$ and $r=n_2/n_1$, the rule returns
\begin{equation}
\frac{n_1^2+n_2^2}{2K}\left(\frac K{n_1}-\frac K{n_2}\right)
=(n_2-n_1)\,\frac{r+r^{-1}}2 .
\end{equation}
The correct value is $n_2-n_1$. Deep in the tail a bias step $\Delta V$ gives $r=e^{q\Delta V/kT}$, so the overcount is $\cosh(q\Delta V/kT)$. At 300 K, $kT/q=25.85$ mV, and a 10 mV step gives 1.076. The first samples of the computed sweep give 1.074. Most of the small difference arises because the linear term in \eqref{dilute} takes up part of each step and lowers $r$. The tail holds little charge, so at this step the whole area is hardly affected, but the error grows rapidly with the step.

The cure follows from the shape of $C(V)$. In the tail $\ln C$ is nearly linear in $V$, so a cubic spline through $\ln C$ is accurate there at moderate steps. The spline is differentiated and evaluated on a dense bias grid, and the area is taken on that grid.

\section{A GaN channel}

The example is at 300 K, with rough parameters for an aluminium fraction near 0.2: a 20 nm barrier, a polarization charge of $9\times10^{12}$ cm$^{-2}$, $\Phi_B=1.2$ eV and $\Delta E_C=0.3$ eV. The buffer, with $10^{17}$ cm$^{-3}$ acceptors, is cut to 60 nm to keep the model small. The sweep has 86 biases from $-2.476$ V to 0 V.

The wavefunctions give a depleted sheet density of $5.430\times10^{12}$ cm$^{-2}$, and the apparent profile integrates to the same value. Tested at every sampled bias, the largest discrepancy is $8\times10^{-7}$ of the zero-bias density. This measures numerical consistency, not the accuracy of the model. The grid step is 0.25 nm. Refining it moves the depths quoted below by up to 0.02 nm, the percentages by up to 0.1, and the sheet density by one unit in the last digit.

At 0 V, $C=0.398\ \mu$F/cm$^2$, so
\begin{equation}
z_{CV}=\frac{9.5\times8.854\times10^{-14}\ \text{F/cm}}{3.977\times10^{-7}\ \text{F/cm}^2}=21.15\ \text{nm}.
\end{equation}
The added charge has its centroid at 21.06 nm and the buffer term supplies 0.09 nm, as \eqref{depth} requires. The mean depth of all electrons is 21.91 nm. By \eqref{centroid}, $n_s\,d\bar z/dn_s=21.06-21.91=-0.85$ nm: filling moves the electrons toward the interface.

The sweep cannot place charge closer to the gate than 21.15 nm, its apparent depth at 0 V, yet 39.9\,\% of the electrons lie there. The misplaced fraction, half the integrated absolute difference of the two profiles divided by $n_s$, is 40.3\,\%, so this excluded region accounts for nearly all of it. The 10, 50 and 90\,\% depths are 20.07, 21.48 and 24.15 nm for the electrons, and 21.26, 21.87 and 24.70 nm for the apparent profile. The apparent core is narrower and its peak higher, $4.8\times10^{19}$ against $1.75\times10^{19}$ cm$^{-3}$. That peak sits at the end of the sweep, where the apparent depth moves by only about 0.5 nm per volt, as $|dz_{CV}/dV|=C/(qN_{CV})$ shows.

The apparent mean depth follows from \eqref{moment}:
\begin{equation}
\frac{8.411\times10^{-13}\ \text{F/cm}\times2.476\ \text{V}}{1.602\times10^{-19}\ \text{C}\times5.430\times10^{12}\ \text{cm}^{-2}}=23.9\ \text{nm}.
\end{equation}
Each further volt below pinch-off would add 9.7 nm. In the tail, the solver gives $z_g=22.76$ nm and perturbation theory 22.77 nm. The apparent profile puts $2.3\times10^{10}$ cm$^{-2}$ deeper than 80 nm, where the modelled structure has ended.

\section{Where the area fails, and real devices}

The sum rule needs every field line from the gate to end on a channel electron or on frozen charge. Suppose instead that a back contact holds $\phi_L$ fixed. Its charge is $\sigma_b=\varepsilon\phi'(L)$, and integrating the difference equation over the structure gives $\delta\sigma_g=q\,\delta n_s-\delta\sigma_b$. The area then counts the back charge too. With $\phi_L$ held at its zero-bias value and the sweep extended by 1 V, the change of the gate charge exceeds that of the electron charge by 14.6\,\% of the zero-bias electron charge. Across an empty channel the back contact takes $\varepsilon/L$ per volt, here 12\,\% of $n_s$. If the channel is empty throughout the last volt, the remainder was collected earlier, as screening faded.

GaN HEMTs typically have sheet densities from several $10^{12}$ to about $10^{13}$ cm$^{-2}$, so the example lies toward the lower end. Its 60 nm buffer is far thinner than the usual micrometre scale. Traps that respond during the measurement break the frozen-charge assumption: the modelled acceptors alone amount to 11\,\% of $n_s$, and a thicker buffer holds more. At fixed zero bias, a barrier permittivity 5\,\% lower changes $n_s$ by 2.6\,\%, a mass 10\,\% higher by 0.5\,\%, and a local exchange estimate by 1.5\,\%. These shift the density and leave \eqref{sum} intact. Correlation, alloy disorder and interface traps are left out. The barrier field at pinch-off, 1.6 MV/cm, is about half a rough breakdown value.

The measuring frequency is bounded on both sides. A WKB estimate of ideal tunnelling from the gate, with unit prefactor, gives about $1.6\times10^{-4}$ A/cm$^2$ at pinch-off, some 400 times the zero-bias displacement current of a 1 V/s ramp, so a slow ramp would record leakage near pinch-off. For a small ac signal the leakage $J$ depends on the barrier field $F=|\sigma_g|/\varepsilon$. Its conductance is $(dJ/dF)\,C/\varepsilon$, and its ratio to $\omega C$ is $(dJ/dF)/(\omega\varepsilon)$, which is 0.005 at 100 kHz. These estimates depend exponentially on rough inputs. Image-force lowering, left out here, roughly doubles $J$ and the ratio. A barrier $\Phi_B$ lower by 0.1 eV raises $J$ twentyfold and the ratio to 0.08, and a barrier mass of $0.23\,m_0$ lowers both fivefold. Leakage through defects would raise them further. On the other side, electrons must reach the middle of the diode. For a 50 $\mu$m radius and a rough mobility of 1500 cm$^2$/Vs, diffusion in the dilute channel takes about 110 ns, or $\omega\tau=0.07$ at 100 kHz. For this diode, that frequency meets both conditions within the model at $\Phi_B=1.2$ eV, except that the steady leakage disturbs the deepest part of the tail. The leaked electrons must flow out sideways to the contact, which raises the density at the centre by $JR^2/(4qD_n)\approx1.6\times10^8$ cm$^{-2}$, with $R$ the radius and $D_n=\mu kT/q$ the diffusion coefficient for mobility $\mu$. This is comparable with the lowest density of the sweep, $3.0\times10^8$ cm$^{-2}$, so there the channel is no longer at the Fermi level of the contact. With $\Phi_B$ lower by 0.1 eV the excess would be about $3\times10^9$ cm$^{-2}$. In real channels the mobility usually falls as the electrons leave, which lengthens the delay and increases this excess. The full set of values is in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
Temperature: 300 K
Thermal voltage: 25.85 mV
Relative permittivity (rough): 9.5
Effective mass (rough): 0.2 m0
Barrier thickness: 20 nm
Buffer thickness: 60 nm
Polarization sheet charge (rough): 9e+12 cm^-2
Frozen acceptor density (rough): 1e+17 cm^-3
Gate barrier (rough): 1.2 eV
Conduction-band offset (rough): 0.3 eV
Grid step: 0.25 nm
Number of sampled biases: 86
Lowest bias of sweep: -2.476 V
True sheet density at lowest bias: 2.987e+08 cm^-2
True sheet density at 0 V: 5.4306e+12 cm^-2
True depleted sheet density: 5.4303e+12 cm^-2
Integral of apparent profile: 5.4303e+12 cm^-2
Largest sum-rule error over all biases / n_s(0 V): 7.8e-07
Capacitance at 0 V: 0.3977 uF/cm^2
Apparent depth at 0 V: 21.15 nm
  centroid of added electrons: 21.06 nm
  buffer-potential term: 0.086 nm
True mean depth at 0 V: 21.91 nm
Apparent mean depth for this sweep: 23.94 nm
Growth of apparent mean per extra volt below pinch-off: 9.667 nm/V
True 10/50/90 % depths: 20.07 / 21.48 / 24.15 nm
Apparent 10/50/90 % depths: 21.26 / 21.87 / 24.70 nm
True peak density: 1.75e+19 cm^-3
True peak depth: 21 nm
Apparent peak density: 4.79e+19 cm^-3
Apparent peak depth: 21.15 nm
True charge shallower than the first apparent depth: 39.9 %
Misplaced fraction of charge: 40.3 %
Apparent charge below the buffer's lower edge: 2.34e+10 cm^-2
Dilute offset depth z_g, solver: 22.76 nm
Dilute offset depth z_g, perturbation theory: 22.77 nm
Largest deviation from inverse-square tail: 0.00 %
Raw tail overcount at 10 mV step, sampled: 1.0737
Raw tail overcount at 10 mV step, cosh law: 1.0758
Back-plane excess in gate charge, sweep 1 V deeper: 14.6 % of n_s
n_s change on halving the grid step: 0.006 %
n_s change, barrier permittivity 5 % lower: 2.59 %
n_s change, mass 10 % higher: 0.45 %
n_s change, local exchange included: 1.52 %
Fermi level above band edge / gap of 3.4 eV (rough): 6.9 %
Frozen acceptor sheet charge / n_s: 11.0 %
Barrier field at pinch-off: 1.6 MV/cm
Same field / breakdown field of 3.3 MV/cm (rough): 0.48
Ideal gate tunnelling current at pinch-off: 1.6e-04 A/cm^2
Displacement current at 0 V for a 1 V/s ramp: 4.0e-07 A/cm^2
Tunnel conductance / (omega C) at 100 kHz: 4.5e-03
Lateral charging time, 50 um radius, 1500 cm2/Vs (rough): 111 ns
omega times charging time at 100 kHz: 0.07
\end{verbatim}
